# Debugging a numerical check: Why aluminium and gold single-atom contacts differ in their conducting channels

```python
"""
Channels of a one-atom metal contact (Landauer transport).
Result under test: with independent lead orbitals, an s-p atom of valence three
has one large m=0 channel, two equal partly open p channels and a nearly closed
fourth one; with one valence electron a single channel dominates.
In the narrow-resonance limit the three-electron total is
1 - 2 sin(pi nx) sin(pi ny) sin(pi nz), between 3/4 and 1, in units of 2e^2/h.
Symbols: n = occupation per spin, delta = phase shift, Gamma = level width,
kappa2 = squared normalized s-pz coupling of one lead, E_F = 0.
Energies in eV, lengths in nm. Orbital order: s, px, py, pz.
The neck is a model with rough typical parameters, not a fit to a material.
"""
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const

HBAR2_OVER_M = const.hbar**2 / (const.m_e * const.e) * 1e18   # eV nm^2
G0 = 2 * const.e**2 / const.h
HALF_WIDTH = 13.0      # half width of the lead density of states, eV
GAP = 5.0              # p level minus s level, eV
BOND = 0.29            # bond length, nm
ETA = dict(ss=-1.32, sp=1.42, pps=2.22, ppp=-0.63)  # hopping coefficients
STEP = 0.1
Y = np.exp(np.arange(-22.0, 16.0, STEP))            # imaginary energies, eV


def bond_block(u, unit, sp_factor=1.0):
    """Two-centre hopping from an atom to a neighbour in direction u."""
    u = np.array(u, float)
    block = np.zeros((4, 4))
    block[0, 0] = ETA["ss"] * unit
    block[0, 1:] = sp_factor * ETA["sp"] * unit * u
    block[1:, 0] = -sp_factor * ETA["sp"] * unit * u
    block[1:, 1:] = unit * ((ETA["pps"] - ETA["ppp"]) * np.outer(u, u)
                            + ETA["ppp"] * np.eye(3))
    return block


def make_neck(dist=BOND, atoms=1, sp_factor=1.0, scale=1.0, right_scale=1.0):
    """Neck of one or two atoms; each end touches three lead atoms."""
    unit = scale * HBAR2_OVER_M / dist**2
    cos_t, sin_t = np.sqrt(2 / 3), np.sqrt(1 / 3)
    size = 4 * atoms
    left, right = np.zeros((size, 12)), np.zeros((size, 12))
    for j in range(3):
        phi = 2 * np.pi * j / 3
        x, y = sin_t * np.cos(phi), sin_t * np.sin(phi)
        cols = slice(4 * j, 4 * j + 4)
        left[:4, cols] = bond_block((x, y, -cos_t), unit, sp_factor)
        right[-4:, cols] = right_scale * bond_block((x, y, cos_t), unit,
                                                    sp_factor)
    link = np.zeros((size, size))
    if atoms == 2:
        link[:4, 4:] = bond_block((0, 0, 1), unit, sp_factor)
        link[4:, :4] = link[:4, 4:].T
    return dict(left=left, right=right, link=link, atoms=atoms,
                K=left @ left.T + right @ right.T)


def lead_center(valence):
    """Band centre that fills valence/8 of the semi-elliptic lead band."""
    def filling(x):
        return 0.5 + (x * np.sqrt(1 - x * x) + np.arcsin(x)) / np.pi
    return -HALF_WIDTH * brentq(lambda x: filling(x) - valence / 8, -1, 1)


def lead_g(z, center):
    x = z - center
    return 2 / (x * (1 + np.sqrt(1 - HALF_WIDTH**2 / x**2)))


def hamiltonian(neck, e_s, gap):
    levels = [e_s, e_s + gap, e_s + gap, e_s + gap]
    return np.diag(np.tile(levels, neck["atoms"])) + neck["link"]


def green(neck, ham, center, z):
    z = np.atleast_1d(z).astype(complex)
    g = lead_g(z, center)
    eye = np.eye(len(ham))
    return np.linalg.inv(z[:, None, None] * eye - ham
                         - g[:, None, None] * neck["K"])


def occupations(neck, ham, center):
    diag = np.einsum("kii->ki", green(neck, ham, center, 1j * Y))
    return 0.5 + STEP / np.pi * (Y[:, None] * diag.real).sum(axis=0)


def solve_neutral(neck, valence, gap=GAP, extra=0.0):
    """Find the s level that makes each neck atom neutral (plus extra)."""
    center = lead_center(valence)

    def excess(e_s):
        n = occupations(neck, hamiltonian(neck, e_s, gap), center)
        return n.sum() / neck["atoms"] - (valence + extra) / 2
    e_s = brentq(excess, -40, 40, xtol=1e-12)
    return e_s, hamiltonian(neck, e_s, gap), center


def channels(neck, ham, center, energy=0.0, orbitals=(0, 1, 2, 3)):
    """Channel transmissions: squared singular values of t."""
    z = energy + 1e-10j
    idx = [4 * a + o for a in range(neck["atoms"]) for o in orbitals]
    g_neck = green(neck, ham, center, z)[0][np.ix_(idx, idx)]
    strength = -2 * lead_g(z, center).imag
    t = strength * neck["right"][idx].T @ g_neck @ neck["left"][idx]
    return np.linalg.svd(t, compute_uv=False)[:len(orbitals)]**2


def summary(neck, solved):
    _, ham, center = solved
    pair = channels(neck, ham, center, orbitals=(0, 3))
    px = channels(neck, ham, center, orbitals=(1,))[0]
    py = channels(neck, ham, center, orbitals=(2,))[0]
    total = channels(neck, ham, center).sum()
    assert abs(px - py) < 1e-8
    assert abs(pair.sum() + px + py - total) < 1e-8
    return pair[0], pair[1], px, total


def phase(energy, level, sigma):
    return np.pi / 2 + np.arctan((energy - level - sigma.real) / -sigma.imag)


# Test: wave matching on explicit chains against the phase-difference law
worst_wave = 0.0
for k, e_s, e_z, v, w in [(1.1, -1.3, 0.7, 0.8, 0.6), (2.0, 0.2, 1.5, 0.5, 0.9),
                          (0.7, -0.4, -0.9, 0.7, 0.3)]:
    tau = 1.0
    en = -2 * tau * np.cos(k)
    ph = np.exp(1j * k)
    # unknowns: reflected, transmitted, s amplitude, pz amplitude
    mat = np.array([[en + tau * ph, 0, -v, w],
                    [0, en + tau * ph, -v, -w],
                    [-v, -v, en - e_s, 0],
                    [w, -w, 0, en - e_z]])
    rhs = np.array([-en - tau / ph, 0, v, -w])
    refl, trans = np.linalg.solve(mat, rhs)[:2]
    assert abs(abs(refl)**2 + abs(trans)**2 - 1) < 1e-10
    g_end = -ph / tau
    law = np.sin(phase(en, e_s, 2 * v * v * g_end)
                 - phase(en, e_z, 2 * w * w * g_end))**2
    worst_wave = max(worst_wave, abs(abs(trans)**2 - law))
assert worst_wave < 1e-10

# Test: occupation from diagonalizing a level in a finite flat bath.
# The tolerance covers the bath spacing of 0.05 in units of the width.
worst_friedel = 0.0
for level in (-0.8, 0.4):
    count, cutoff, width = 1600, 40.0, 1.0
    spacing = 2 * cutoff / count
    bath = -cutoff + spacing * (np.arange(count) + 0.5)
    big = np.diag(np.append(bath, level))
    big[-1, :-1] = big[:-1, -1] = np.sqrt(width * spacing / (2 * np.pi))
    vals, vecs = np.linalg.eigh(big)
    n_bath = (vecs[-1, vals < 0]**2).sum()
    n_phase = phase(0.0, level, -0.5j * width) / np.pi
    worst_friedel = max(worst_friedel, abs(n_bath - n_phase))
assert worst_friedel < 0.01

# Test: sum of three sin^2 when the occupations add to one half
rng = np.random.default_rng(1)
shares = np.pi / 2 * rng.dirichlet([1, 1, 1], 20000)
sums = (np.sin(shares)**2).sum(axis=1)
assert np.allclose(sums, 1 - 2 * np.sin(shares).prod(axis=1), atol=1e-12)
assert sums.min() > 0.75 - 1e-12 and sums.max() < 1 + 1e-12
assert sums.min() < 0.751

# Main one-atom necks, differing only in valence
neck = make_neck()
al, au = solve_neutral(neck, 3), solve_neutral(neck, 1)
al_T, au_T = summary(neck, al), summary(neck, au)
al_n, au_n = (occupations(neck, s[1], s[2]) for s in (al, au))

# Test: singular values against the closed sum and product rules
K_left = neck["left"] @ neck["left"].T
kappa2 = K_left[0, 3]**2 / (K_left[0, 0] * K_left[3, 3])
phases = {}
for name, solved, result in (("Al", al, al_T), ("Au", au, au_T)):
    g_fermi = lead_g(1e-10j, solved[2])
    d_s, d_x, d_z = [phase(0, solved[1][i, i], neck["K"][i, i] * g_fermi)
                     for i in (0, 1, 3)]
    pair_sum = (np.sin(d_s)**2 + np.sin(d_z)**2
                - 2 * kappa2 * np.sin(d_s) * np.sin(d_z) * np.cos(d_s - d_z))
    pair_product = ((1 - kappa2) * np.sin(d_s) * np.sin(d_z))**2
    assert abs(result[0] + result[1] - pair_sum) < 1e-7
    assert abs(result[0] * result[1] - pair_product) < 1e-7
    assert abs(result[2] - np.sin(d_x)**2) < 1e-7
    phases[name] = np.array([d_s, d_z, d_x]) / np.pi

# Test: determinant of one bond in the s and p-along-bond space
unit = HBAR2_OVER_M / BOND**2
V = {key: val * unit for key, val in ETA.items()}
bond_det = np.linalg.det(bond_block((0, 0, 1), unit)[np.ix_([0, 3], [0, 3])])
assert abs(bond_det - (V["ss"] * V["pps"] + V["sp"]**2)) < 1e-12

# Test: charge from the real-energy spectrum against the imaginary axis
worst_charge = 0.0
for solved, occ in ((al, al_n), (au, au_n)):
    bottom = solved[2] - HALF_WIDTH
    points = 20000
    de = -bottom / points
    energies = bottom + de * (np.arange(points) + 0.5)
    gr = green(neck, solved[1], solved[2], energies + 1e-10j)
    real_axis = -np.einsum("kii->i", gr).imag * de / np.pi
    worst_charge = max(worst_charge, np.abs(real_axis - occ).max())
assert worst_charge < 1e-4

# Test: weak coupling reaches the narrow-resonance formulas
weak = make_neck(scale=0.01)
weak_al = summary(weak, solve_neutral(weak, 3))
weak_au = summary(weak, solve_neutral(weak, 1))
ratio = neck["K"][1, 1] / neck["K"][3, 3]
angle_x = np.arctan(np.sqrt(ratio / (2 + ratio)))
angle_z = np.pi / 2 - 2 * angle_x
limit_total = 1 - 2 * np.sin(angle_z) * np.sin(angle_x)**2
assert abs(weak_al[2] - np.sin(angle_x)**2) < 2e-3
assert abs(weak_al[0] - np.sin(angle_z)**2) < 2e-3
assert abs(weak_al[3] - limit_total) < 2e-3
assert abs(weak_au[3] - 1) < 2e-3

# Test: s-p hopping is what keeps the fourth channel closed
no_sp = make_neck(sp_factor=0.0)
no_sp_T = summary(no_sp, solve_neutral(no_sp, 3))
assert no_sp_T[1] > 10 * al_T[1]

# Test: channel pattern follows from the valence
assert al_T[0] > 0.5 and 0.05 < al_T[2] < 0.6 and al_T[1] < 0.01
assert au_T[0] > 0.5 and au_T[2] < 0.08 and au_T[1] < 0.01
assert al_T[2] > 4 * au_T[2]

print(f"G0 = 2e^2/h = {G0*1e6:.3f} uS")
print(f"Inputs: bond {BOND} nm, s-p splitting {GAP} eV")
print(f"Lead half width {HALF_WIDTH} eV")
print("Hoppings ss, sp, pp-sigma, pp-pi (eV):",
      " ".join(f"{V[q]:.3f}" for q in ("ss", "sp", "pps", "ppp")))
print(f"Bond products ss*pps, sp^2 (eV^2): {V['ss']*V['pps']:.3f}"
      f" {V['sp']**2:.3f}")
print(f"Bond determinant {bond_det:.3f} eV^2; kappa^2 = {kappa2:.4f}")
for name, valence, solved, occ in (("Al", 3, al, al_n), ("Au", 1, au, au_n)):
    g_fermi = lead_g(1e-10j, solved[2])
    widths = -2 * g_fermi.imag * np.diag(neck["K"])
    density = valence * 4 / (np.sqrt(2) * BOND)**3
    e_free = HBAR2_OVER_M / 2 * (3 * np.pi**2 * density)**(2 / 3)
    print(f"{name}-like: lead band centre {solved[2]:.3f} eV")
    print(f"{name}-like: s, p levels {solved[0]:.3f} {solved[0]+GAP:.3f} eV")
    print(f"{name}-like: widths s, pz, px {widths[0]:.3f} {widths[3]:.3f}"
          f" {widths[1]:.3f} eV")
    print(f"{name}-like: electrons in s, pz, px {2*occ[0]:.3f}"
          f" {2*occ[3]:.3f} {2*occ[1]:.3f}")
    print(f"{name}-like: delta/pi s, pz, px",
          " ".join(f"{q:.3f}" for q in phases[name]))
    print(f"{name}: DOS/orbital/spin, lead and free-electron"
          f" {-g_fermi.imag/np.pi:.4f} {1.5*valence/e_free/8:.4f} /eV")

print("Channels: T(m=0 main), T(m=0 second), T(px)=T(py), total G/G0")
for name, valence in (("Al", 3), ("Au", 1)):
    for atoms in (1, 2):
        for dist in (0.29, 0.32, 0.35):
            test_neck = make_neck(dist, atoms)
            res = summary(test_neck, solve_neutral(test_neck, valence))
            print(f"{name}-like, {atoms} atom(s), {dist:.2f} nm: {res[0]:.4f}"
                  f" {res[1]:.5f} {res[2]:.4f} {res[3]:.4f}")
print(f"Main necks, conductance Al, Au: {al_T[3]*G0*1e6:.1f}"
      f" {au_T[3]*G0*1e6:.1f} uS")
print(f"Narrow limit: width ratio px/pz {ratio:.4f}")
print(f"Narrow limit Al: n(pz), n(px) per spin {angle_z/np.pi:.4f}"
      f" {angle_x/np.pi:.4f}")
print(f"Narrow limit Al: T(m=0), T(px), total {np.sin(angle_z)**2:.4f}"
      f" {np.sin(angle_x)**2:.4f} {limit_total:.4f}")
print(f"Hoppings x 0.01: total Al, Au {weak_al[3]:.4f} {weak_au[3]:.4f}")
print(f"Al without s-p hopping: second m=0 channel {no_sp_T[1]:.4f}")

# Sizes of some neglected effects, for the one-atom necks at the main bond
kt = const.k * 300 / const.e
grid = np.linspace(-15, 15, 121) * kt
weight = 1 / np.cosh(grid / (2 * kt))**2
weight /= weight.sum()
uneven = make_neck(right_scale=0.8)
for name, valence, solved, result in (("Al", 3, al, al_T), ("Au", 1, au, au_T)):
    warm = sum(wt * channels(neck, solved[1], solved[2], e).sum()
               for wt, e in zip(weight, grid))
    charged = [summary(neck, solve_neutral(neck, valence, extra=q))[3]
               for q in (-0.1, 0.1)]
    gaps = [summary(neck, solve_neutral(neck, valence, gap=q))[3]
            for q in (4.0, 6.0)]
    s_un = solve_neutral(uneven, valence)
    t_un = channels(uneven, s_un[1], s_un[2]).sum()
    print(f"{name}: change of G/G0 at 300 K {warm-result[3]:.1e}")
    print(f"{name}: G/G0, atom charge -0.1, +0.1 electron"
          f" {charged[0]:.3f} {charged[1]:.3f}")
    print(f"{name}: G/G0, splitting 4, 6 eV {gaps[0]:.3f} {gaps[1]:.3f}")
    print(f"{name}: G/G0, right hoppings 20% weaker {t_un:.3f}")
d_depth, d_width = 3.0, 1.0     # rough depth and width of a gold d level, eV
d_tail = np.sin(phase(0.0, -d_depth, -0.5j * d_width))**2
print(f"Au d level {d_depth} eV deep, {d_width} eV wide: T = {d_tail:.4f} each")
print(f"Largest errors: waves {worst_wave:.0e}, bath {worst_friedel:.4f},"
      f" charge {worst_charge:.0e}")
print("ALL CHECKS PASSED")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 218, in <module>
    assert abs(weak_al[2] - np.sin(angle_x)**2) < 2e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failed test compared the weakly coupled aluminium neck with tan²(πn_x) = r/(2+r), a formula that ignores the energy shift the leads give each level. In a lead band that is not half filled this shift is proportional to each level's width, so it differs between p_x and p_z and stays a fixed fraction of the width however weak the coupling is. The sharing formula now contains the shift, and the old closed form is kept as the half-filled case, with a test of its own on a half-filled lead. The tolerances are unchanged, no test is removed, and the bound of 3/4 to 1 on the total is unaffected.

Diff:

```diff
@@ -7,5 +7,6 @@
 1 - 2 sin(pi nx) sin(pi ny) sin(pi nz), between 3/4 and 1, in units of 2e^2/h.
 Symbols: n = occupation per spin, delta = phase shift, Gamma = level width,
-kappa2 = squared normalized s-pz coupling of one lead, E_F = 0.
+kappa2 = squared normalized s-pz coupling of one lead, E_F = 0,
+lambda = lead-induced level shift divided by half the level width.
 Energies in eV, lengths in nm. Orbital order: s, px, py, pz.
 The neck is a model with rough typical parameters, not a fit to a material.
@@ -88,7 +89,8 @@
 
 
-def solve_neutral(neck, valence, gap=GAP, extra=0.0):
+def solve_neutral(neck, valence, gap=GAP, extra=0.0, center=None):
     """Find the s level that makes each neck atom neutral (plus extra)."""
-    center = lead_center(valence)
+    if center is None:
+        center = lead_center(valence)
 
     def excess(e_s):
@@ -208,15 +210,30 @@
 assert worst_charge < 1e-4
 
-# Test: weak coupling reaches the narrow-resonance formulas
+# Test: weak coupling reaches the narrow-resonance formulas.
+# The lead shift lambda differs from zero unless the lead is half filled.
 weak = make_neck(scale=0.01)
 weak_al = summary(weak, solve_neutral(weak, 3))
+weak_half = summary(weak, solve_neutral(weak, 3, center=0.0))
 weak_au = summary(weak, solve_neutral(weak, 1))
 ratio = neck["K"][1, 1] / neck["K"][3, 3]
-angle_x = np.arctan(np.sqrt(ratio / (2 + ratio)))
-angle_z = np.pi / 2 - 2 * angle_x
-limit_total = 1 - 2 * np.sin(angle_z) * np.sin(angle_x)**2
-assert abs(weak_al[2] - np.sin(angle_x)**2) < 2e-3
-assert abs(weak_al[0] - np.sin(angle_z)**2) < 2e-3
-assert abs(weak_al[3] - limit_total) < 2e-3
+g_al = lead_g(1e-10j, al[2])
+lead_shift = g_al.real / -g_al.imag
+angle_x = brentq(lambda b: np.tan(2 * b) - lead_shift
+                 - ratio * (1 / np.tan(b) - lead_shift),
+                 1e-6, np.pi / 4 - 1e-6)
+half_x = np.arctan(np.sqrt(ratio / (2 + ratio)))
+
+
+def narrow_limit(b):
+    """m=0 channel, px channel and total for px phase b."""
+    a = np.pi / 2 - 2 * b
+    return np.sin(a)**2, np.sin(b)**2, 1 - 2 * np.sin(a) * np.sin(b)**2
+
+
+limit_al, limit_half = narrow_limit(angle_x), narrow_limit(half_x)
+for computed, limit in ((weak_al, limit_al), (weak_half, limit_half)):
+    assert abs(computed[0] - limit[0]) < 2e-3
+    assert abs(computed[2] - limit[1]) < 2e-3
+    assert abs(computed[3] - limit[2]) < 2e-3
 assert abs(weak_au[3] - 1) < 2e-3
 
@@ -265,10 +282,14 @@
 print(f"Main necks, conductance Al, Au: {al_T[3]*G0*1e6:.1f}"
       f" {au_T[3]*G0*1e6:.1f} uS")
-print(f"Narrow limit: width ratio px/pz {ratio:.4f}")
-print(f"Narrow limit Al: n(pz), n(px) per spin {angle_z/np.pi:.4f}"
+print(f"Narrow limit: width ratio px/pz {ratio:.4f},"
+      f" Al lead shift lambda {lead_shift:.4f}")
+print(f"Narrow limit Al: n(pz), n(px) per spin {0.5-2*angle_x/np.pi:.4f}"
       f" {angle_x/np.pi:.4f}")
-print(f"Narrow limit Al: T(m=0), T(px), total {np.sin(angle_z)**2:.4f}"
-      f" {np.sin(angle_x)**2:.4f} {limit_total:.4f}")
-print(f"Hoppings x 0.01: total Al, Au {weak_al[3]:.4f} {weak_au[3]:.4f}")
+print("Narrow limit Al: T(m=0), T(px), total",
+      " ".join(f"{q:.4f}" for q in limit_al))
+print("Same, half-filled lead: T(m=0), T(px), total",
+      " ".join(f"{q:.4f}" for q in limit_half))
+print(f"Hoppings x 0.01: total Al, Al with half-filled lead, Au"
+      f" {weak_al[3]:.4f} {weak_half[3]:.4f} {weak_au[3]:.4f}")
 print(f"Al without s-p hopping: second m=0 channel {no_sp_T[1]:.4f}")
 
```

Output now:

```
G0 = 2e^2/h = 77.481 uS
Inputs: bond 0.29 nm, s-p splitting 5.0 eV
Lead half width 13.0 eV
Hoppings ss, sp, pp-sigma, pp-pi (eV): -1.196 1.287 2.011 -0.571
Bond products ss*pps, sp^2 (eV^2): -2.406 1.655
Bond determinant -0.750 eV^2; kappa^2 = 0.9411
Al-like: lead band centre 2.569 eV
Al-like: s, p levels -3.180 1.820 eV
Al-like: widths s, pz, px 5.584 7.075 2.211 eV
Al-like: electrons in s, pz, px 1.641 0.712 0.324
Al-like: delta/pi s, pz, px 0.796 0.404 0.193
Al: DOS/orbital/spin, lead and free-electron 0.0480 0.0495 /eV
Au-like: lead band centre 8.251 eV
Au-like: s, p levels 1.855 6.855 eV
Au-like: widths s, pz, px 4.402 5.577 1.743 eV
Au-like: electrons in s, pz, px 0.790 0.149 0.031
Au-like: delta/pi s, pz, px 0.493 0.175 0.045
Au: DOS/orbital/spin, lead and free-electron 0.0378 0.0343 /eV
Channels: T(m=0 main), T(m=0 second), T(px)=T(py), total G/G0
Al-like, 1 atom(s), 0.29 nm: 0.9112 0.00124 0.3240 1.5605
Al-like, 1 atom(s), 0.32 nm: 0.9987 0.00056 0.2454 1.4902
Al-like, 1 atom(s), 0.35 nm: 0.9737 0.00027 0.1977 1.3695
Al-like, 2 atom(s), 0.29 nm: 0.6257 0.00001 0.1328 0.8913
Al-like, 2 atom(s), 0.32 nm: 0.7917 0.00000 0.0932 0.9781
Al-like, 2 atom(s), 0.35 nm: 0.8413 0.00000 0.0703 0.9819
Au-like, 1 atom(s), 0.29 nm: 0.7407 0.00127 0.0198 0.7815
Au-like, 1 atom(s), 0.32 nm: 0.8806 0.00055 0.0104 0.9020
Au-like, 1 atom(s), 0.35 nm: 0.9483 0.00026 0.0056 0.9597
Au-like, 2 atom(s), 0.29 nm: 0.9428 0.00003 0.0002 0.9432
Au-like, 2 atom(s), 0.32 nm: 0.9987 0.00001 0.0001 0.9988
Au-like, 2 atom(s), 0.35 nm: 0.9260 0.00000 0.0000 0.9261
Main necks, conductance Al, Au: 120.9 60.6 uS
Narrow limit: width ratio px/pz 0.3125, Al lead shift lambda -0.2016
Narrow limit Al: n(pz), n(px) per spin 0.2902 0.1049
Narrow limit Al: T(m=0), T(px), total 0.6248 0.1048 0.8344
Same, half-filled lead: T(m=0), T(px), total 0.5805 0.1191 0.8186
Hoppings x 0.01: total Al, Al with half-filled lead, Au 0.8346 0.8187 1.0000
Al without s-p hopping: second m=0 channel 0.1163
Al: change of G/G0 at 300 K 5.0e-04
Al: G/G0, atom charge -0.1, +0.1 electron 1.492 1.635
Al: G/G0, splitting 4, 6 eV 1.544 1.552
Al: G/G0, right hoppings 20% weaker 1.502
Au: change of G/G0 at 300 K -1.2e-04
Au: G/G0, atom charge -0.1, +0.1 electron 0.691 0.859
Au: G/G0, splitting 4, 6 eV 0.641 0.876
Au: G/G0, right hoppings 20% weaker 0.776
Au d level 3.0 eV deep, 1.0 eV wide: T = 0.0270 each
Largest errors: waves 4e-16, bath 0.0071, charge 3e-07
ALL CHECKS PASSED
```
